Why graphene's quantum capacitance is not charge divided by channel potential

**Question**

I am modelling a graphene channel under a high-k gate stack. At a gate voltage of 0.5 V, measured from the neutrality point, my zero-temperature model gives a channel charge of 0.5347 μC/cm² and a channel potential of 0.2131 V. The insulating stack has a capacitance of 1.864 μF/cm².

A capacitance is charge over voltage, so I divided the channel charge by the channel potential, called the result the quantum capacitance, and put it in series with the stack. I got 1.069 μF/cm². When I instead change the gate voltage slightly and see how much the charge changes, I get 1.359 μF/cm². Both use the same model. Which step is wrong, and does the quotient mean anything?

**Answer**

The wrong step is the division. A small-signal measurement responds to a change of charge, so the series formula for it needs a derivative. In your model that derivative is twice your quotient.

**Charge and potential in the channel**

Let μ be the Fermi energy measured from the Dirac point, and let φ = μ/e be the channel potential, with e > 0. A positive gate voltage attracts electrons. I write Q = en for the magnitude of their charge per area, which equals the positive charge on the gate. Take μ > 0; the hole side follows by symmetry.

Near the Dirac point the energy is E = ħvk. At zero temperature all conduction states up to k_F = μ/(ħv) are filled. The density of allowed wavevectors is 1/(2π)² per unit area of the sample, and spin and valley give four states for each wavevector. Hence

n = 4 · πk_F²/(2π)² = k_F²/π = μ²/[π(ħv)²].

The differential quantum capacitance is

C_q = dQ/dφ = e² dn/dμ = 2e²μ/[π(ħv)²].

One factor e converts number to charge, and the other comes from μ = eφ. The quotient is

C_r = Q/φ = e²n/μ = e²μ/[π(ħv)²].

Therefore

C_r = C_q/2.

The velocity cancels from this relation. The half comes from n ∝ μ²: differentiating a square brings down a factor 2, while dividing by μ does not.

**What the quotient measures**

Since Q = 0 at φ = 0, the charge is the accumulated slope:

Q/φ = (1/φ) ∫₀^φ C_q(φ′) dφ′.

The quotient is thus the average of C_q over the whole charging path from neutrality. In graphene C_q rises from zero in a straight line, and the average of such a line is half its final value. A small signal probes the final value.

The quotient also depends on where counting starts. If charge and potential are both counted from a Fermi energy μ₁, then

(μ² − μ₁²)/(μ − μ₁) = μ + μ₁,

and dividing by the slope 2μ gives (μ + μ₁)/(2μ). This is 1/2 for μ₁ = 0, 3/4 for μ₁ = μ/2, and tends to 1 as μ₁ approaches μ. The derivative needs no such starting point.

For a single parabolic band in two dimensions, E = ħ²k²/(2m), the filled area πk_F² is proportional to μ. Counted from the band edge, n is then proportional to μ at zero temperature, and quotient and derivative agree. In general

C_r/C_q = (n/μ)(dμ/dn) = d ln μ/d ln n,

so they agree at a given μ when this logarithmic slope is 1.

These fractions can be checked by counting discrete plane-wave states in a periodic square. For a graphene square of side 7000 nm at μ = 0.2131 eV, with the slope taken from counts at energies 5% higher and lower, the ratio is 0.5006 from neutrality and 0.7508 from μ/2. For a parabolic band of mass 0.2 electron masses at 0.1 eV, in a square of side 3000 nm, it is 0.9991.

**Which one enters the series formula?**

Let u(n) be the band energy per area. Adding one electron at the Fermi level costs μ, so du/dn = μ. Including the field energy in the stack and the work done by the voltage source, equilibrium minimizes

u(n) + Q²/(2C_ox) − QV.

Here C_ox is the stack capacitance and V is measured from neutrality. Differentiating with respect to n, with dQ/dn = e, gives

μ + eQ/C_ox − eV = 0,

or, after division by e,

V = φ + Q/C_ox.

For a small signal, differentiate this equation with respect to Q:

1/C = dV/dQ = dφ/dQ + 1/C_ox = 1/C_q + 1/C_ox.

For the static ratio, divide it by Q instead:

V/Q = φ/Q + 1/C_ox = 1/C_r + 1/C_ox.

Both series formulas are correct, but they answer different questions. Your quotient gives the static ratio Q/V. It does not give the small-signal capacitance C = dQ/dV.

**Solving for the gate voltage**

Write Q/C_ox = aφ², where

a = e³/[π(ħv)²C_ox].

The voltage equation becomes aφ² + φ − V = 0. Its positive root is

φ = [√(1 + 4aV) − 1]/(2a),

so 1 + 2aφ = √(1 + 4aV). Differentiating the quadratic equation gives (2aφ + 1) dφ/dV = 1, and hence dφ/dV = 1/√(1 + 4aV). Since Q = C_ox(V − φ),

C = C_ox(1 − dφ/dV) = C_ox[1 − 1/√(1 + 4aV)],

Q/V = C_ox(1 − φ/V).

As a test that uses no quantum capacitance, the energy above was minimized numerically at voltages 2% above and below each of 0.1, 0.5 and 1.0 V. The resulting charge differences reproduce C to within 0.1%.

To see the size of the error, insert C_r = C_q/2 in the series formula:

C_wrong = C_ox(C_q/2)/(C_ox + C_q/2) = C_oxC_q/(2C_ox + C_q).

Dividing by C = C_oxC_q/(C_ox + C_q) leaves

C_wrong/C = (C_ox + C_q)/(2C_ox + C_q).

This tends to 1/2 when C_q ≪ C_ox, because the channel then controls the total. It tends to 1 when C_q ≫ C_ox, because the stack does.

**Your numbers**

Your stack capacitance matches 5 nm of HfO₂ (relative permittivity 20), a 1 nm Al₂O₃ seed layer (permittivity 8) and an effective vacuum gap of 0.1 nm at the graphene. With v = 10⁶ m/s, ħv = 0.6582 eV nm. At V = 0.5 V,

n = (0.2131 eV)²/[π(0.6582 eV nm)²] = 0.0334 nm⁻² = 3.34 × 10¹² cm⁻².

The voltage divides as 0.2131 V + 0.2869 V = 0.5 V between channel and stack. The two candidates are

C_r = 0.5347/0.2131 = 2.509 μF/cm²,

C_q = 2 × 2.509 = 5.018 μF/cm².

The small-signal result is

C = 1/(1/1.864 + 1/5.018) = 1.359 μF/cm²,

whereas the quotient gives

1/(1/1.864 + 1/2.509) = 1.069 μF/cm² = 0.5347 μC/cm² / 0.5 V.

The last equality shows that you calculated Q/V. As a small-signal capacitance it is 21% too low. With the same stack, the error relative to the correct value is 35% at 0.1 V and 16% at 1.0 V. At zero temperature it shrinks as V rises, because C_q grows with the channel potential. At 300 K, treated below, the error is 19% at 0.1 V, about 23% near 0.2 V, 20% at 0.5 V and 16% at 1.0 V, and it vanishes towards neutrality.

The mistake also spoils the extraction of an oxide thickness. The equivalent oxide thickness is ε_SiO₂/C_ox, with ε_SiO₂ = 3.9ε₀; here it is 1.853 nm, including the gap. If 1/C_r is subtracted from a measured 1/C, what remains is

1/C − 1/C_r = 1/C_ox + 1/C_q − 2/C_q = 1/C_ox − 1/C_q.

The inferred thickness is too small by ε_SiO₂/C_q. At 0.5 V it comes out as 1.164 nm. At 0.1 V, where C_q = 1.636 μF/cm² is below C_ox, the zero-temperature model gives −0.258 nm, an impossible thickness. The negative sign does not survive at 300 K, where the same subtraction gives 0.92 nm at 0.1 V: still far too small, but not visibly absurd.

**When the factor is not one half**

At temperature T, electrons and holes coexist. With the density of states D(E) = 2E/[π(ħv)²] in each band and the Fermi function f(x) = 1/(1 + e^(x/kT)), the net electron density is

n = ∫₀^∞ D(E)[f(E − μ) − f(E + μ)] dE.

Differentiate with respect to μ:

dn/dμ = ∫₀^∞ D(E)[−f′(E − μ) − f′(E + μ)] dE.

Integrate by parts. The boundary terms vanish, because E = 0 at one end and f = 0 at the other, leaving

dn/dμ = {2/[π(ħv)²]} ∫₀^∞ [f(E − μ) + f(E + μ)] dE.

The two integrals are kT ln(1 + e^(μ/kT)) and kT ln(1 + e^(−μ/kT)). Adding them and multiplying by e² gives

C_q = {2e²kT/[π(ħv)²]} ln[2 + 2cosh(μ/kT)].

For μ ≫ kT the logarithm tends to μ/kT, and the zero-temperature result returns. Near neutrality C_q is finite and nearly constant, so its average equals its local value and C_r/C_q tends to 1. At 300 K, where kT = 0.0259 eV, the ratio is 0.701 at V = 0.1 V, 0.525 at 0.5 V and 0.510 at 1.0 V. As far as temperature alone is concerned, the factor 1/2 is therefore good to about 5% at your bias, but poor at 0.1 V. The total capacitance at 0.5 V hardly moves, from 1.359 to 1.353 μF/cm².

Interactions change the power law itself. To first order, exchange with the filled valence band shifts the energy of a conduction electron of wavevector k by a constant plus

½ ∫ d²q/(2π)² · 2παħv cosθ/|k − q|, with α = e²/(4πε₀κħv),

where κ is the surrounding permittivity and θ the angle between k and q. For q ≫ k, 1/|k − q| ≈ 1/q + k cosθ/q². The first term averages to zero over angle; the second gives (α/4)ħvk ∫dq/q. At the Fermi level, k = k_F sets the lower end of this logarithm. Exchange among the conduction electrons only adds a term proportional to k_F, which does not change the logarithmic slope to first order in α. Hence μ ∝ k_F[1 − (α/4) ln(k_F/k₀)] around a reference k₀. At k_F = k₀ this gives d ln μ/d ln k_F = 1 − α/4. Since n ∝ k_F²,

C_r/C_q ≈ ½(1 − α/4).

With κ taken as the mean of 8 and 3.9, for Al₂O₃ above and SiO₂ below, the ratio is 0.454. A single κ is a rough choice. At wavevectors near k_F ≈ 0.3 nm⁻¹ the gap, the HfO₂ and the gate also act, and the same first-order estimate with the layered stack gives about 0.46. Both values omit screening by the graphene electrons, which weakens the interaction.

**How close is this to a real device?**

The layer thicknesses, permittivities and velocity are rough but realistic values for graphene under HfO₂. The result is sensitive to the assumed gap: at fixed V = 0.5 V, doubling it to 0.2 nm lowers C from 1.359 to 1.158 μF/cm², or 15%. In the non-interacting zero-temperature model that changes C_ox, not the relation between C_r and C_q; at 300 K the ratio moves slightly, from 0.525 to 0.529, and the layered exchange estimate from 0.460 to 0.453. Real graphene is also not uniformly charged. An assumed Gaussian spread of 0.05 eV in the local Fermi energy, at fixed mean μ = 0.2131 eV, moves the ratio to 0.528. With the same spread at 300 K and fixed V = 0.5 V, the ratio is 0.556. Band curvature matters less: a nearest-neighbour honeycomb model with the same velocity gives 0.4996. Adding an assumed next-neighbour hopping of 0.3 eV gives 0.503 or 0.496, depending on the carrier sign. Interface traps at an assumed density of 10¹² per eV and cm² would add 0.160 μF/cm² in parallel with C_q if they follow the signal, about 3% of C_q at 0.5 V and 10% at 0.1 V; a density of 10¹³ would amount to 40% of C_q at 0.5 V. The fields, about 0.3 MV/cm in HfO₂ and 0.8 MV/cm in Al₂O₃, are well below the several MV/cm at which good films roughly break down.

Direct tunnelling is small at 1 MHz for the barrier assumed here. A rough estimate with a 2 eV barrier, lowered throughout by the full 0.5 eV, a tunnelling mass of 0.15 electron masses and 10¹⁵ attempts per second gives a current density J of about 10⁻⁴ A/cm². The quotient J/V is 2.7 × 10⁻⁵ of the capacitive admittance at 1 MHz. Here too the small-signal quantity is the slope, dJ/dV = (J/V) d ln J/d ln V; in this estimate the logarithmic slope is about 6, so dJ/dV is about 1.7 × 10⁻⁴ of the capacitive admittance at 1 MHz. That fraction grows as 1/frequency and reaches 0.17 at 1 kHz. It is also exponentially sensitive to the inputs: a mass of 0.10 or a barrier of 1.5 eV raises J about 200-fold, to 3–4% of the signal at 1 MHz. Leakage through traps is not included. The numerical output below lists the values for all three gate voltages.

Calculated quantities

```
Dirac velocity (rough) = 1.00e+06 m/s
hbar*v = 0.6582 eV nm
HfO2: 5.0 nm, permittivity 20
Al2O3: 1.0 nm, permittivity 8
effective vacuum gap = 0.1 nm
C_ox = 1.864 uF/cm2
true equivalent oxide thickness = 1.853 nm
--- V = 0.1 V, zero temperature unless marked
mu = 0.0695 eV, n = 3.549e+11 cm^-2
Q = 0.0569 uC/cm2, Q/C_ox = 0.0305 V
dQ/dphi = 1.636, Q/phi = 0.818 uF/cm2
C correct = 0.871, C wrong = 0.569 uF/cm2
wrong/correct = 0.653
apparent oxide thickness, wrong method = -0.258 nm
300 K: C = 0.855 uF/cm2, quotient/slope = 0.701
--- V = 0.5 V, zero temperature unless marked
mu = 0.2131 eV, n = 3.338e+12 cm^-2
Q = 0.5347 uC/cm2, Q/C_ox = 0.2869 V
dQ/dphi = 5.018, Q/phi = 2.509 uF/cm2
C correct = 1.359, C wrong = 1.069 uF/cm2
wrong/correct = 0.787
apparent oxide thickness, wrong method = 1.164 nm
300 K: C = 1.353 uF/cm2, quotient/slope = 0.525
--- V = 1.0 V, zero temperature unless marked
mu = 0.3266 eV, n = 7.835e+12 cm^-2
Q = 1.2553 uC/cm2, Q/C_ox = 0.6734 V
dQ/dphi = 7.688, Q/phi = 3.844 uF/cm2
C correct = 1.500, C wrong = 1.255 uF/cm2
wrong/correct = 0.837
apparent oxide thickness, wrong method = 1.403 nm
300 K: C = 1.498 uF/cm2, quotient/slope = 0.510
--- quotient/slope from explicit state counting
graphene from neutrality = 0.5006
graphene counted from mu/2 = 0.7508
parabolic 2D band from edge = 0.9991
--- neglected effects at V = 0.5 V
kT at 300 K = 0.02585 eV
300 K, mu = 0.05 kT: quotient/slope = 0.9997
tight-binding quotient/slope = 0.4996
puddles 0.05 eV: quotient/slope = 0.528
exchange estimate: quotient/slope = 0.454
gap 0.2 nm instead: C = 1.158 uF/cm2
traps 1e+12 /(eV cm2): 0.160 uF/cm2
field HfO2 = 0.302, Al2O3 = 0.755 MV/cm
tunnel barrier 2.0 eV, mass 0.15 m_e
attempt rate = 1e+15 1/s
direct tunnelling estimate = 1.2e-04 A/cm2
leak/capacitive admittance at 1 MHz = 2.7e-05
```
